# Thermal-polarization limit on spin-dependent recombination in silicon: a program that tests the result

```python
"""Thermal-polarization limit on spin-dependent recombination in silicon.

Result under test: for uncorrelated spins 1/2 of a carrier (e) and a centre (c),
saturating one spin changes the singlet capture coefficient by the fraction
    delta = Pe*Pc/(1 - Pe*Pc),   P = tanh(g*muB*B/(2*k*T)),
which is below 1e-6 at 0.35 T and 300 K. Selective capture cannot raise the
polarizations above the thermal range. Correlated pairs are not so limited:
their yield changes by r/(r + 4d), r = singlet recombination, d = dissociation,
if spin relaxation is much slower than r and d, the Larmor difference is far
above both, and the drive on one spin is fast compared with r and d but weak
compared with the Larmor difference. The pair model below has no spin relaxation;
an electron T1 of 10 ns, as in the rate equations, would make the change far
smaller at r = d = 1e6 s^-1.
Rate-equation units: density 1e13 cm^-3, time 1 us.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.linalg import expm
from scipy.optimize import brentq

mp.mp.dps = 30
muB = const.physical_constants["Bohr magneton"][0]
kB, h, hbar = const.k, const.h, const.hbar

# ---------- inputs (rough typical values) ----------
B, T = 0.35, 300.0
g_e, g_c = 1.999, 2.005
observed = 1e-4
density_unit, time_unit = 1e13, 1e-6          # cm^-3, s
N_t_cm, c_n_cm, c_p_cm, G_cm = 1e13, 1e-8, 1e-8, 1e19
T1e_s, T1c_s = 1e-8, 1e-5
B1, B_mod = 1e-4, 1e-4                        # T
mobility, mobility_exponent, dos_mass = 0.14, 2.4, 1.08   # m2/Vs, -, m_e

# ---------- spin operators ----------
sx = np.array([[0, 1], [1, 0]], complex) / 2
sy = np.array([[0, -1j], [1j, 0]], complex) / 2
sz = np.array([[1, 0], [0, -1]], complex) / 2
one2, one4 = np.eye(2), np.eye(4)
singlet = np.array([0, 1, -1, 0], complex) / np.sqrt(2)
PS = np.outer(singlet, singlet.conj())


def thermal_state(g, field, temp):
    rho = expm(-g * muB * field * sz / (kB * temp))
    return rho / np.trace(rho)


def polarization(rho):
    return float(-2 * np.trace(rho @ sz).real)


def capture(rho_a, rho_b, r_s=1.0, r_t=0.0):
    weight = np.trace(np.kron(rho_a, rho_b) @ PS).real
    return r_s * weight + r_t * (1 - weight)


def saturation_change(field, temp, r_s=1.0, r_t=0.0):
    a, b = thermal_state(g_e, field, temp), thermal_state(g_c, field, temp)
    return capture(one2 / 2, b, r_s, r_t) / capture(a, b, r_s, r_t) - 1


# ---------- polarization, singlet weight, change at saturation ----------
x_e, x_c = (g * muB * B / (2 * kB * T) for g in (g_e, g_c))
rho_e, rho_c = thermal_state(g_e, B, T), thermal_state(g_c, B, T)
P_e, P_c = polarization(rho_e), polarization(rho_c)
assert abs(P_e / np.tanh(x_e) - 1) < 1e-10
assert abs(P_c / np.tanh(x_c) - 1) < 1e-10
p_singlet = capture(rho_e, rho_c)
delta = saturation_change(B, T)
product = np.tanh(x_e) * np.tanh(x_c)
assert abs((1 - 4 * p_singlet) / product - 1) < 1e-7
assert abs(delta / (product / (1 - product)) - 1) < 1e-7
assert abs(delta / (x_e * x_c) - 1) < 1e-5
assert delta < 1e-6
flip = 2 * sx
inversion = capture(flip @ rho_e @ flip, rho_c) / p_singlet - 1
assert abs(inversion / (2 * product / (1 - product)) - 1) < 1e-7

# Partial triplet capture, at a strong polarization where errors would show
strong_B, strong_T = 5.0, 4.0
q = np.tanh(g_e * muB * strong_B / (2 * kB * strong_T))
q *= np.tanh(g_c * muB * strong_B / (2 * kB * strong_T))
largest = saturation_change(strong_B, strong_T)
for r_s, r_t in [(1, 0.1), (1, 0.5), (1, 1), (0.5, 1), (0, 1)]:
    direct = saturation_change(strong_B, strong_T, r_s, r_t)
    formula = (r_s - r_t) * q / (r_s + 3 * r_t - (r_s - r_t) * q)
    assert abs(direct - formula) < 1e-12
    assert abs(direct) < largest

# ---------- spin-resolved rate equations ----------
N_t = N_t_cm / density_unit
c_n = c_n_cm * density_unit * time_unit
c_p = c_p_cm * density_unit * time_unit
G = G_cm * time_unit / density_unit
T1e, T1c = T1e_s / time_unit, T1c_s / time_unit


def steady_state(pe0, pc0, t1e, t1c, drive=0.0):
    """Return n, p, singly occupied N1, filled f, and both polarizations."""
    def balance(nu, nd, cu, cd):
        filled = N_t - cu - cd
        holes = nu + nd + filled
        up_down, down_up = 2 * c_n * nu * cd, 2 * c_n * nd * cu
        relax_e = ((nu - nd) - pe0 * (nu + nd)) / (2 * t1e) + drive * (nu - nd)
        relax_c = ((cu - cd) - pc0 * (cu + cd)) / (2 * t1c)
        refill = c_p * holes * filled / 2
        return [G / 2 - up_down - relax_e, G / 2 - down_up + relax_e,
                refill - down_up - relax_c, refill - up_down + relax_c]
    start = (mp.mpf(10), mp.mpf(10), mp.mpf("0.25"), mp.mpf("0.25"))
    nu, nd, cu, cd = mp.findroot(balance, start, tol=1e-18, maxsteps=60)
    assert min(nu, nd, cu, cd) > 0 and cu + cd < N_t
    n, n1 = nu + nd, cu + cd
    return n, n + N_t - n1, n1, N_t - n1, (nu - nd) / n, (cu - cd) / n1


# Selective capture keeps both polarizations inside the thermal range
for pe0, pc0, t1e, t1c in [(0.6, 0.2, 10.0, 3.0), (0.2, 0.6, 30.0, 0.5),
                           (P_e, P_c, T1e, T1c)]:
    n, p, n1, f, pe, pc = steady_state(pe0, pc0, t1e, t1c)
    gap = (pe0 - pc0) / (1 + c_n * n1 * t1e + c_n * n * t1c)
    assert abs((pe - pc) / gap - 1) < 1e-9
    low, high = min(pe0, pc0), max(pe0, pc0)
    assert low < pe < high and low < pc < high

# Carrier densities in the example, off resonance and with saturated electrons
n, p, n1, f, pe, pc = steady_state(P_e, P_c, T1e, T1c)
n_on, p_on, _, _, pe_on, _ = steady_state(P_e, P_c, T1e, T1c, drive=1e6)
assert abs(pe_on / pe) < 1e-3
dn, dp = n_on / n - 1, p_on / p - 1
delta_dynamic = pe * pc / (1 - pe * pc)
sensitivity = 1 / (1 + n * f / ((n + 2 * f) * n1))
assert abs(dn / (-delta_dynamic * sensitivity) - 1) < 1e-3
assert abs(dp / (dn * n / (n + 2 * f)) - 1) < 1e-3
assert abs(dp) < abs(dn) < delta_dynamic
w_e = float(c_n * n1) / time_unit
w_c = float(c_n * n) / time_unit

# ---------- conditions for this mechanism to reach the observed size ----------
B_needed = brentq(lambda b: saturation_change(b, T) - observed, 0.1, 50)
T_needed = brentq(lambda t: saturation_change(B, t) - observed, 2, 300)
assert abs(B_needed / (B * np.sqrt(observed / delta)) - 1) < 1e-3
assert abs(T_needed / (T * np.sqrt(delta / observed)) - 1) < 1e-3


# ---------- correlated pair: full density matrix in the rotating frame ----------
def pair_yield(larmor_difference, drive, r, d):
    ham = larmor_difference * np.kron(one2, sz)
    ham = ham + drive * (np.kron(sx, one2) + np.kron(one2, sx))
    left = -1j * ham - r * PS / 2 - d * one4 / 2
    right = 1j * ham - r * PS / 2 - d * one4 / 2
    liouville = np.kron(left, one4) + np.kron(one4, right.T)
    rho = np.linalg.solve(liouville, -(one4 / 4).reshape(-1)).reshape(4, 4)
    recombined = r * np.trace(PS @ rho).real
    assert abs(recombined + d * np.trace(rho).real - 1) < 1e-8
    return recombined


r_pair = 1.0
for d_pair in (0.2, 1.0, 5.0):
    for difference in (1e4, 2e4):
        y_off = pair_yield(difference, 0.0, r_pair, d_pair)
        y_on = pair_yield(difference, 100.0, r_pair, d_pair)
        expected = r_pair / (r_pair + 4 * d_pair)
        # corrections are of order (drive/difference)^2 and (rates/drive)^2
        assert abs((y_on / y_off - 1) - expected) < 3e-3
d_pair = 1.0
y_off = pair_yield(1e4, 0.0, r_pair, d_pair)
y_on = pair_yield(1e4, 100.0, r_pair, d_pair)
pair_change = y_on / y_off - 1
pair_share = observed / pair_change

# ---------- neglected effects ----------
# Degeneracy: polarization of a Fermi gas relative to the Boltzmann value
N_c = 2 * (2 * np.pi * dos_mass * const.m_e * kB * T / h**2) ** 1.5 * 1e-6
n_cm = float(n) * density_unit
z = mp.mpf(n_cm / N_c)
up = -mp.polylog(mp.mpf(3) / 2, -z * mp.exp(x_e))
down = -mp.polylog(mp.mpf(3) / 2, -z * mp.exp(-x_e))
degeneracy = float(1 - mp.re((up - down) / (up + down)) / mp.tanh(x_e))
assert abs(degeneracy / (float(z) / 2**1.5) - 1) < 1e-3

# Saturation of the electron line, from the steady Bloch equations with T2 = T1
omega1 = g_e * muB * B1 / hbar
bloch = np.array([[-1 / T1e_s, 0, 0], [0, -1 / T1e_s, omega1],
                  [0, -omega1, -1 / T1e_s]])
m_z = np.linalg.solve(bloch, np.array([0, 0, -1 / T1e_s]))[2]
saturation = 1 - m_z
s_parameter = (omega1 * T1e_s) ** 2
assert abs(saturation - s_parameter / (1 + s_parameter)) < 1e-12
B1_half = hbar / (g_e * muB * T1e_s)

heating = delta * T / mobility_exponent
magneto = (mobility * B) ** 2
magneto_mod = (mobility * (B + B_mod)) ** 2 - magneto
frequency = g_e * muB * B / h
line_gap = B * (g_c / g_e - 1)

# ---------- output ----------
print(f"Field B = {B:.2f} T, temperature = {T:.0f} K")
print(f"g factors (rough): electron {g_e:.3f}, centre {g_c:.3f}")
print(f"Electron resonance frequency at B = {frequency/1e9:.3f} GHz")
print(f"Field gap between the lines at fixed frequency = {line_gap*1e3:.2f} mT")
print(f"Electron Zeeman energy = {g_e*muB*B/const.e*1e6:.2f} ueV")
print(f"Thermal energy kT = {kB*T/const.e*1e3:.2f} meV")
print(f"Electron polarization P_e = {P_e:.4e}")
print(f"Centre polarization P_c = {P_c:.4e}")
print(f"Singlet weight off resonance = {p_singlet:.9f}")
print(f"Capture change at saturation delta = {delta:.3e}")
print(f"  the same = {delta*1e6:.3f} ppm")
print(f"Capture change for full inversion = {inversion*1e6:.3f} ppm")
print(f"Observed signal, rough comparison size = {observed:.0e}")
print(f"Observed size / delta = {observed/delta:.0f}")
print(f"Field needed for observed size at 300 K = {B_needed:.2f} T")
print(f"Temperature needed at 0.35 T = {T_needed:.1f} K")
print(f"Centre density (rough) = {N_t_cm:.1e} cm^-3")
print(f"Capture coefficients c_n, c_p (rough) = {c_n_cm:.1e}, {c_p_cm:.1e} cm3/s")
print(f"Generation rate = {G_cm:.1e} cm^-3 s^-1")
print(f"Electron T1 (rough) = {T1e_s*1e9:.0f} ns")
print(f"Centre T1 (rough) = {T1c_s*1e6:.0f} us")
print(f"Electron density n = {n_cm:.3e} cm^-3")
print(f"Hole density p = {float(p)*density_unit:.3e} cm^-3")
print(f"Singly occupied centres N_1 = {float(n1)*density_unit:.3e} cm^-3")
print(f"Filled centres f = {float(f)*density_unit:.3e} cm^-3")
print(f"Capture rate per electron w_e = {w_e:.3e} s^-1")
print(f"Capture rate per centre w_c = {w_c:.3e} s^-1")
print(f"w_e*T1e = {w_e*T1e_s:.2e}, w_c*T1c = {w_c*T1c_s:.2f}")
print(f"Steady polarizations: electron {float(pe):.4e}, centre {float(pc):.4e}")
print(f"Density sensitivity |dn/n|/delta = {float(sensitivity):.3f}")
print(f"Electron density change = {float(dn)*1e6:.3f} ppm")
print(f"Hole density change = {float(dp)*1e6:.3f} ppm")
print(f"Pair model, r/d = {r_pair/d_pair:.1f}: yield off = {y_off:.4f}")
print(f"Pair model: yield on resonance = {y_on:.4f}")
print(f"Pair model: relative yield change = {pair_change:.3f}")
print(f"Pair share of recombination for observed size = {pair_share:.1e}")
print(f"Band density of states N_c = {N_c:.2e} cm^-3")
print(f"Relative loss of P_e by degeneracy = {degeneracy:.1e}")
print(f"Microwave field B1 = {B1*1e3:.2f} mT")
print(f"Electron saturation at this B1 = {saturation:.3f}")
print(f"B1 for half saturation of electrons = {B1_half*1e3:.2f} mT")
print(f"Mobility (rough) = {mobility*1e4:.0f} cm2/Vs")
print(f"Mobility temperature exponent (rough) = {mobility_exponent:.1f}")
print(f"Heating that changes mobility by delta = {heating*1e6:.0f} uK")
print(f"Magnetoresistance scale (mobility*B)^2 = {magneto:.2e}")
print(f"Field modulation step = {B_mod*1e3:.2f} mT")
print(f"Its magnetoresistance background = {magneto_mod*1e6:.2f} ppm")
print("tests ok")
```

Printed output:

```
Field B = 0.35 T, temperature = 300 K
g factors (rough): electron 1.999, centre 2.005
Electron resonance frequency at B = 9.792 GHz
Field gap between the lines at fixed frequency = 1.05 mT
Electron Zeeman energy = 40.50 ueV
Thermal energy kT = 25.85 meV
Electron polarization P_e = 7.8327e-04
Centre polarization P_c = 7.8563e-04
Singlet weight off resonance = 0.249999846
Capture change at saturation delta = 6.154e-07
  the same = 0.615 ppm
Capture change for full inversion = 1.231 ppm
Observed signal, rough comparison size = 1e-04
Observed size / delta = 163
Field needed for observed size at 300 K = 4.46 T
Temperature needed at 0.35 T = 23.5 K
Centre density (rough) = 1.0e+13 cm^-3
Capture coefficients c_n, c_p (rough) = 1.0e-08, 1.0e-08 cm3/s
Generation rate = 1.0e+19 cm^-3 s^-1
Electron T1 (rough) = 10 ns
Centre T1 (rough) = 10 us
Electron density n = 1.976e+14 cm^-3
Hole density p = 2.025e+14 cm^-3
Singly occupied centres N_1 = 5.062e+12 cm^-3
Filled centres f = 4.938e+12 cm^-3
Capture rate per electron w_e = 5.062e+04 s^-1
Capture rate per centre w_c = 1.976e+06 s^-1
w_e*T1e = 5.06e-04, w_c*T1c = 19.76
Steady polarizations: electron 7.8327e-04, centre 7.8339e-04
Density sensitivity |dn/n|/delta = 0.518
Electron density change = -0.318 ppm
Hole density change = -0.303 ppm
Pair model, r/d = 1.0: yield off = 0.1667
Pair model: yield on resonance = 0.2000
Pair model: relative yield change = 0.200
Pair share of recombination for observed size = 5.0e-04
Band density of states N_c = 2.82e+19 cm^-3
Relative loss of P_e by degeneracy = 2.5e-06
Microwave field B1 = 0.10 mT
Electron saturation at this B1 = 0.030
B1 for half saturation of electrons = 0.57 mT
Mobility (rough) = 1400 cm2/Vs
Mobility temperature exponent (rough) = 2.4
Heating that changes mobility by delta = 77 uK
Magnetoresistance scale (mobility*B)^2 = 2.40e-03
Field modulation step = 0.10 mT
Its magnetoresistance background = 1.37 ppm
tests ok
```
